\section*{Elastic dipoles of defects from residual stress in a fixed supercell}

\section{A dopant in a clamped film}

A hafnia film in a memory capacitor is held between electrodes and a substrate that fix its in-plane dimensions. Suppose that two La ions on Hf sites sit beside an oxygen vacancy. The large ions push on their surroundings, but the film cannot expand freely. How does stretching the film change the energy of this defect, and does it favour one orientation over another?

A calculation of the defect in a periodic cell can supply a stress as well as an energy. If the cell keeps the shape of the perfect crystal, the defect leaves a residual stress in it. The aim is to turn this stress into the answer. Tensile stress is positive throughout, so an expanding defect in a fixed cell gives negative stress.

\section{One odd spring in a chain}

Take a ring of $N$ springs of stiffness $k$ and natural length $a$. Replace one by a spring of stiffness $k'$ and natural length $a+\delta$, and fix the total length at $Na(1+\varepsilon)$. In equilibrium all springs carry the same tension $t$. The normal springs extend by $t/k$ each, and the odd one exceeds $a$ by $\delta+t/k'$, so
\begin{equation}
Na\varepsilon=\delta+St,\qquad S=\frac{N-1}{k}+\frac1{k'} .
\end{equation}
The stored energy is $t^2/2k$ per normal spring and $t^2/2k'$ in the odd one. Its sum is
\begin{equation}
E_{\rm def}=\frac{St^2}{2}=\frac{(Na\varepsilon-\delta)^2}{2S},\qquad
\frac{dE_{\rm def}}{d\varepsilon}=Na\,t .
\end{equation}
The perfect chain has tension $t_0=ka\varepsilon$ and energy derivative $Na\,t_0$. The difference of the two energies therefore has the slope $Na(t-t_0)$. At $\varepsilon=0$ this is $-P$, with
\begin{equation}
P=\frac{Na\delta}{S}.
\end{equation}

Now ask which pair of forces $\pm F$, applied to the ends of one spring in the perfect chain, would produce the same displacements. That spring would have tension $k(\delta+t/k')$, and the forces must make up the excess over $t$. With $t=-\delta/S$ and $S=N/k+(1/k'-1/k)$,
\begin{align}
Fa&=a\left[k\delta+\left(\frac{k}{k'}-1\right)t\right]\\
&=\frac{ak\delta}{S}\left[S-\left(\frac1{k'}-\frac1k\right)\right]
=\frac{Na\delta}{S}=P .
\end{align}
Thus $P$ is the moment of the equivalent force pair. For $k'=k$ it reduces to $ka\delta$, as expected for a force $k\delta$ acting over a length $a$. For $k'\ne k$ it approaches $ka\delta$ as $N$ grows, with a relative correction of order $1/N$. The defect does not relax in quite the same way in a short ring as in a long one.

The second derivative of the energy difference is $N^2a^2/S-Nka^2$, which tends to $-ka^2(k/k'-1)$ for large $N$. A soft spring makes it negative. The linear law then needs a correction even though every spring is harmonic.

\section{The derivative in three dimensions}

For a neutral defect define
\begin{equation}
E_f(\varepsilon)=E_{\rm def}(\varepsilon)-E_{\rm bulk}(\varepsilon)-\sum_s n_s\mu_s ,
\end{equation}
where $n_s$ atoms of species $s$ are added from a reservoir of chemical potential $\mu_s$. Both cells have the same shape, and their atoms are relaxed at each strain. The reservoirs do not share the film's strain. If they did, $-\sum_s n_s\,\partial\mu_s/\partial\varepsilon_{ij}$ would be added to the slope.

Write each atomic position as an affine part, which follows the cell, plus a displacement $u_a$. Then
\begin{equation}
\frac{dE_{\rm def}}{d\varepsilon_{ij}}
=\left.\frac{\partial E_{\rm def}}{\partial\varepsilon_{ij}}\right|_u
+\sum_a\frac{\partial E_{\rm def}}{\partial u_a}\cdot
\frac{du_a}{d\varepsilon_{ij}} .
\end{equation}
The last sum vanishes because relaxed atoms feel no force. The first term is $V\sigma^{\rm def}_{ij}$ by the definition of cell stress. The same argument holds for the bulk, so
\begin{equation}
\boxed{\frac{\partial E_f}{\partial\varepsilon_{ij}}
=V(\sigma^{\rm def}-\sigma^{\rm bulk})_{ij}\equiv-P_{ij}} .
\label{eq:main}
\end{equation}
The convention is $dE_f=-\sum_{ij}P_{ij}\,d\varepsilon_{ij}$. A symmetric shear $\varepsilon_{xy}=\varepsilon_{yx}=\gamma$ therefore has slope $-2P_{xy}$ with respect to $\gamma$. For a cell that is already strained, $V$ is its current volume and $d\varepsilon$ is an added strain measured from that shape.

The derivation requires that the defect stay in one configuration; a jump to another site makes a kink in the lowest energy. The stress must be the derivative of the same computed energy, including any dependence of the basis on the cell. The macroscopic electric field is held at zero. A charged defect brings in the strain dependence of $q(E_V+E_F)$, with $E_V$ the valence-band edge and $E_F$ the Fermi level measured from it, and needs a common potential reference. It is left out here.

\section{Why this is the force dipole}

Equation~(\ref{eq:main}) so far only names a tensor. The elastic dipole has its own definition through the displacement far from the defect. Let the host there be linear, with stress $\sigma_{ij}=C_{ijkl}\partial_lu_k$ beyond that of the bulk. Continue the outer displacement smoothly through the core, as if the core were also linear host. The body force needed to hold it is $f_i=-\partial_k\sigma_{ik}$, and its first moment is
\begin{equation}
P_{ij}=\int f_i x_j\,d^3x .
\end{equation}
With no net force, expansion of the host's Green function $G_{ik}$ gives the far field
\begin{equation}
u_i=\int G_{ik}(x-x')f_k(x')\,d^3x'\simeq-P_{kj}\,\partial_jG_{ik}(x) .
\end{equation}

To express $P$ by surface quantities, apply the divergence theorem:
\begin{align}
\oint\sigma_{ik}n_kx_j\,dS
&=\int\left[(\partial_k\sigma_{ik})x_j+\sigma_{ij}\right]d^3x\\
&=-P_{ij}+C_{ijkl}\int\partial_lu_k\,d^3x .
\end{align}
The last integral is also a surface integral, hence
\begin{equation}
P_{ij}=\oint\left[C_{ijkl}u_kn_l-\sigma_{ik}n_kx_j\right]dS .
\label{eq:surface}
\end{equation}
The way in which the field was continued through the core has dropped out. The core may be strongly nonlinear or lack an atom, provided the surface lies in the linear region.

Now put the surface on the boundary of a fixed periodic cell. The displacement is equal on opposite faces and their normals are opposite, so the first term of (\ref{eq:surface}) integrates to zero. In the real, relaxed cell there is no body force. With $\sigma$ taken as force per undeformed area, the divergence theorem gives
\begin{equation}
\oint\sigma_{ik}n_kx_j\,dS=\int\sigma_{ij}\,d^3x
=V(\sigma^{\rm def}-\sigma^{\rm bulk})_{ij} .
\end{equation}
The last equality is virtual work: a uniform added strain $\delta\varepsilon$ changes the energy by $\delta\varepsilon_{ij}\int\sigma_{ij}\,d^3x$. Equation~(\ref{eq:surface}) then returns the $P$ of (\ref{eq:main}).

A simple limit is a cell released from its clamps. For small strain its energy is $-P_{ij}\varepsilon_{ij}+\frac V2C_{ijkl}\varepsilon_{ij}\varepsilon_{kl}$. Setting the derivative to zero gives $C_{ijkl}\varepsilon_{kl}=P_{ij}/V$. In a cubic host the trace of the left side is $3K\,{\rm tr}\,\varepsilon$, with $K$ the bulk modulus, so the relaxation volume is
\begin{equation}
\Delta V=V\,{\rm tr}\,\varepsilon=\frac{{\rm tr}\,P}{3K} .
\label{eq:volume}
\end{equation}
An expanding defect has positive trace.

\section{The same statement for atoms}

In a crystal with several atoms per primitive cell, a uniform strain can shift the sublattices against each other. The force moment must include this motion. Consider bonds $b$ with undeformed vectors $R_b$ and tensions $t_b$. Let $s_{ab}$ be $+1$ if atom $a$ is the end of bond $b$, $-1$ if it is the start, and zero otherwise. Split the tension in the defect cell as
\begin{equation}
t_b=t_b^0+B_b\Delta u_b+\tau_b,\qquad \Delta u_b=\sum_as_{ab}u_a .
\end{equation}
Here $t_b^0$ belongs to the perfect host, $B_b$ is its bond stiffness matrix, and $\tau_b$ holds everything else: changed bonds, missing bonds and anharmonicity. Both $t_b$ and $t_b^0$ balance on each atom. With the host force-constant matrix $\Phi$, this means
\begin{equation}
\sum_bs_{ab}\tau_b=-(\Phi u)_a\equiv-F_a .
\end{equation}
The $F_a$ are the Kanzaki forces, which produce the displacements $u$ in the harmonic host.

For a symmetric strain $e$, the virial $\sum_bt_b\cdot e(R_b+\Delta u_b)$ may be written with $R_b$ alone, since the $\Delta u_b$ part multiplies the vanishing net forces. Subtracting the bulk gives
\begin{equation}
-P:e=\sum_b\tau_b\cdot eR_b+\sum_b(B_b\Delta u_b)\cdot eR_b .
\end{equation}
If $\tau_b$ is negligible on bonds that cross the cell boundary, $R_b=\sum_as_{ab}R_a$ turns the first sum into $-\sum_aF_a\cdot eR_a$. The second is $\sum_au_a\cdot(\Lambda e)_a$, where $(\Lambda e)_a=\sum_bs_{ab}B_beR_b$. The host's internal displacement $w$ under strain $e$ obeys $\Phi w=-\Lambda e$. Since $\Phi$ is symmetric, the second sum is $-\sum_aF_a\cdot w_a$, and
\begin{equation}
P:e=\sum_aF_a\cdot(eR_a+w_a) .
\label{eq:kanzaki}
\end{equation}
In the limit of one atom per primitive cell $w=0$, and the plain moment $\sum_aF_aR_a$ remains.

\section{A model associate in a fluorite lattice}

The example uses a cubic fluorite lattice with lattice constant $a=0.51$ nm. Neighbouring cation--anion (MO), anion--anion (OO) and cation--cation (MM) pairs are joined by bonds of energy
\begin{equation}
\phi=Tx+k\left(\frac{x^2}{2}-\frac{\alpha x^3}{2}
+\frac{7\alpha^2x^4}{24}\right),\qquad x=\ell-\ell_0 ,
\end{equation}
where $\ell$ is the bond length and $\ell_0$ its value in the perfect crystal. The stiffnesses $k$ are 400, 400 and 75 eV/nm$^2$ for MO, OO and MM, and $\alpha=15$ nm$^{-1}$. The MO tension is $T=5.0$ eV/nm and the OO tension is zero. A cubic cell has 32 MO and 24 MM bonds, so zero host stress requires $32\,T_{\rm MO}\sqrt3/4+24\,T_{\rm MM}/\sqrt2=0$, or $T_{\rm MM}=-4.08$ eV/nm.

The defect has a vacancy at $(\frac14,\frac14,\frac14)a$ and dopants at $(0,0,0)$ and $(\frac12,\frac12,0)a$. Its twofold axis is $z$. The vacancy's bonds are removed, and $\ell_0$ is lengthened by 0.020 nm for every dopant--anion bond. With formal charges $-1,-1,+2$ the associate is neutral. Atoms are relaxed by Newton steps, each solved by conjugate gradients. Differences of the relaxed host stress under small strains give $C_{11}=384.6$, $C_{12}=106.1$ and $C_{44}=88.0$ GPa, hence $K=199$ GPa.

A cell of $3\times3\times3$ cubes has volume 3.5816 nm$^3$. Its residual stress is $-0.6133$ GPa for $xx$ and $yy$, $-0.6288$ GPa for $zz$ and $+0.0912$ GPa for $xy$; the other shears vanish. Since 1 GPa\,nm$^3$ is 6.2415 eV,
\begin{equation}
P_{xx}=3.5816\times0.6133\times6.2415\ {\rm eV}=13.71\ {\rm eV} .
\end{equation}
Likewise $P_{zz}=14.06$ eV and $P_{xy}=-2.04$ eV. Central differences of relaxed formation energies, with strains of $\pm2\times10^{-4}$, give slopes of $-13.71$, $-14.06$ and $+4.08$ eV for $xx$, $zz$ and the symmetric $xy$ shear. The last is $-2P_{xy}$. Atoms left on perfect-lattice sites would give a trace of 42.9 eV instead of 41.5 eV.

Subtraction of the bulk matters once the reference cell is strained. With $\varepsilon_{xx}=\varepsilon_{yy}=0.010$, $\varepsilon_{zz}=-0.004$ and $\varepsilon_{xy}=0.003$, the bulk contributes $V\sigma_{xx}=96.6$ eV, while $P_{xx}$ is 14.4 eV. The defect cell alone would suggest $14.4-96.6=-82.2$ eV, which has the wrong sign.

The cell size matters less. Cells of 4, 6 and 8 cubes per edge give traces of 41.599, 41.655 and 41.668 eV. A dipole's strain falls as $1/r^3$, so the strain from periodic images scales as $1/V$, as does the resulting change of $P$. Extrapolating the last two values in $1/V$ gives 41.68 eV. The trace of the 3-cube cell used above, 41.48 eV, is thus 0.5\,\% low. The small anisotropic parts, which decide orientation, move more: between 3 and 8 cubes $P_{zz}-P_{xx}$ rises from 0.345 to 0.359 eV and $P_{xy}$ goes from $-2.04$ to $-2.01$ eV.

Equation~(\ref{eq:kanzaki}) differs from the stress result by at most 0.11 eV among the six strains in the 4-cube cell and 0.011 eV in the 8-cube cell. The neglected boundary terms are quadratic in a strain of order $L^{-3}$, for cell edge $L$. They act over an area $L^2$ with lever arm $L$, so the estimate is $L^{-6}L^3=L^{-3}$. Doubling $L$ should reduce the difference about eightfold; the computed factor is about ten.

For the 4-cube cell, (\ref{eq:volume}) gives 0.0112 nm$^3$. Relaxing the cell shape until its stress vanishes gives the same volume to this precision.

\section{What film strain does}

Let the film have a $(001)$ plane, in-plane strain $e=1\,\%$ and a stress-free normal. In linear elasticity this means $C_{11}\varepsilon_n+2C_{12}e=0$, so the normal strain is $\varepsilon_n=-0.552\,\%$. Anharmonicity of the host changes this value to $-0.531\,\%$, which would lower the directly relaxed shifts below by a further 0.003 eV; the linear value is kept. If the twofold axis lies along the normal,
\begin{equation}
-P:\varepsilon=-2(13.71)(0.01)+14.06(0.00552)=-0.197\ {\rm eV} .
\end{equation}
If it lies in the plane, one $P_{xx}$ goes with the normal and the result is $-0.202$ eV. Direct relaxation in the strained cells gives $-0.205$ and $-0.211$ eV. The second-order and higher terms are thus about $-0.009$ eV in both cases.

Stress at both ends of the strain path recovers most of this correction. A diagonal added strain $d\eta_i$ on a strained cell changes the total strain by $d\varepsilon_i=(1+\varepsilon_i)d\eta_i$. The slope at the strained end is therefore $-P_{ii}(\varepsilon)/(1+\varepsilon_i)$, and the trapezoid rule reads
\begin{equation}
\Delta E_f\simeq-\frac12\sum_i\varepsilon_i
\left[P_{ii}(0)+\frac{P_{ii}(\varepsilon)}{1+\varepsilon_i}\right] .
\end{equation}
For the axis along the normal it gives $-0.2050$ eV, against $-0.2052$ eV directly.

The orientations differ by 0.0053 eV in the 3-cube cell and by 0.0055 eV in a 6-cube cell. At a 900 K anneal $k_BT=0.0776$ eV, so if vacancies can move between dopant pairs, the population ratio per variant, normal to in-plane, is $\exp(-0.0053/0.0776)=0.93$. This strain hardly orients the associate, although it lowers the energy of either variant by 0.2 eV. Such ratios compare variants of this one configuration only. Without Coulomb forces the model does not bind it: in an unstrained 4-cube cell a vacancy on the second-neighbour site of both dopants lies 0.011 eV lower and a distant vacancy only 0.025 eV higher, both well below $k_BT$.

The shear component is hidden by the choice of film plane. For a film normal $n$ with equal in-plane strains and no out-of-plane shear, as symmetry ensures for $(001)$ and $(111)$ films,
\begin{equation}
-P:\varepsilon=-e\,{\rm tr}\,P+(e-\varepsilon_n)\,n\cdot P\cdot n .
\end{equation}
Take a $(111)$ film. Each diagonal strain is $(2e+\varepsilon_n)/3$ and each off-diagonal strain is $(\varepsilon_n-e)/3$. Zero normal stress then requires
\begin{equation}
(C_{11}+2C_{12})(2e+\varepsilon_n)+4C_{44}(\varepsilon_n-e)=0 ,
\end{equation}
so $\varepsilon_n=-0.887\,\%$ for $e=1\,\%$. A dopant pair along $[110]$ is inclined to the plane with normal $[111]$ but lies in the plane with normal $[1\bar11]$. The corresponding values of $n\cdot P\cdot n$ are $({\rm tr}\,P\pm2P_{xy})/3$, or 12.5 and 15.2 eV. To first order, the in-plane pair is higher by
\begin{equation}
\frac43(2.04)(0.01887)\ {\rm eV}=0.051\ {\rm eV} .
\end{equation}
At 900 K this favours each inclined variant by a factor of about 1.9. Direct relaxation gives 0.050 eV in the 3-cube cell and 0.049 eV in a 6-cube cell. For an associate that keeps this geometry, texture thus decides whether strain can align it. The geometry matters: the dopant pair without its vacancy has $P_{xy}$ of only about $0.05$ eV.

\section{How far the numbers reach}

The lattice constant and bulk modulus are in the rough range of cubic hafnia, and the bond lengthening has the right order of magnitude for La on an Hf site, where the ionic radii differ by about 0.03 nm. The cell has 1.85\,\% of its cations replaced, a light doping. In linear elasticity the $(001)$ film stress is $(C_{11}+C_{12}-2C_{12}^2/C_{11})e=4.3$ GPa, which is large; at half the strain the first-order shifts halve. The ferroelectric phase is orthorhombic and polar, so its dipole tensors and orientation energies will differ from these. The bond model has neither electrons nor Coulomb forces and cannot give the size of that change.

Temperature adds a vibrational part. In the classical harmonic limit it is $\frac12k_BT$ times the strain-induced change in the summed logarithms of the force-constant eigenvalues, defect minus bulk; the masses cancel. At 900 K it is $+0.014$ eV for the axis along the normal and $+0.015$ eV for the axis in the plane of the $(001)$ film. This offsets about 7\,\% of the strain shift and reduces the $(001)$ splitting to about 0.0046 eV, a population ratio of 0.94.

A working capacitor also breaks the assumption of zero field. The formal charges have a dipole $2e_0a/4=0.255\,e_0$\,nm, where $e_0$ is the elementary charge. At 2 MV/cm, or 0.2 V/nm, a field along this dipole changes its energy by 0.051 eV before screening and relaxation. That is about ten times the $(001)$ orientation splitting found above and of the same order as the $(111)$ one. An orientation preference computed from strain alone therefore applies to an anneal without field, in a host whose own polarization does not select a direction.
